# Do gap states decay differently toward a polar crystal's two faces?: verification in Python

```python
"""Result under test: at real energy and fixed real transverse wavevector,
a periodic Hermitian crystal has Bloch multipliers in pairs lam, 1/conj(lam).
Gap-state density therefore has the same bulk decay lengths toward both faces.

Model: zinc blende along [111], one s and three p orbitals per atom.
Cell n contains anion a_n and cation c_n. Three bonds join them (matrix G);
one bond joins a_n to c_(n+1) (matrix t). lam multiplies amplitudes per cell.
Energies are in eV, lengths in nm. Density length = c/(2*abs(log(abs(lam)))).
Parameters are rounded and only roughly in the regime of GaAs.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import block_diag

lattice = 0.565
repeat = lattice / np.sqrt(3)
Esa, Epa, Esc, Epc = -8.3, 1.0, -2.7, 3.7
Vss, Vxx, Vxy, Vsapc, Vpasc = -6.4, 1.9, 5.0, 4.5, 5.8
onA = np.diag([Esa, Epa, Epa, Epa]).astype(complex)
onC = np.diag([Esc, Epc, Epc, Epc]).astype(complex)
signs = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
bonds = signs * lattice / 4
axis = np.ones(3) / np.sqrt(3)
lateral1 = np.array([1, -1, 0]) / np.sqrt(2)
lateral2 = np.array([1, 1, -2]) / np.sqrt(6)


def bond_matrix(s):
    m = np.zeros((4, 4), complex)
    m[0, 0] = Vss
    m[0, 1:] = s * Vsapc
    m[1:, 0] = -s * Vpasc
    m[1:, 1:] = np.outer(s, s) * Vxy
    m[[1, 2, 3], [1, 2, 3]] = Vxx
    return m / 4


hops = [bond_matrix(s) for s in signs]


def layer_hops(kpar):
    G = sum(hops[j] * np.exp(1j * (kpar @ bonds[j])) for j in (1, 2, 3))
    return G, hops[0]


def bulk_hamiltonian(k):
    """Three-dimensional Bloch matrix, continued analytically to complex k."""
    B = sum(h * np.exp(1j * (k @ d)) for h, d in zip(hops, bonds))
    C = sum(h.conj().T * np.exp(-1j * (k @ d)) for h, d in zip(hops, bonds))
    return np.block([[onA, B], [C, onC]])


def multipliers(E, G, t, A=onA, C=onC):
    """Eigenvalues of the map (a_(n-1), c_n) -> (a_n, c_(n+1))."""
    n = len(A)
    one = np.eye(n)
    a_next = -np.linalg.solve(G.conj().T,
                              np.hstack([t.conj().T, C - E * one]))
    keep_c = np.hstack([np.zeros((n, n)), one])
    c_next = -np.linalg.solve(t, (A - E * one) @ a_next + G @ keep_c)
    lam = np.linalg.eigvals(np.vstack([a_next, c_next]))
    return lam[np.argsort(abs(lam))]


def set_error(first, second):
    return max(np.min(abs(second - x)) / abs(x) for x in first)


def pair_error(lam):
    return set_error(1 / lam.conj(), lam)


def lengths(lam):
    half = len(lam) // 2
    assert abs(lam[half - 1]) < 1 < abs(lam[half])
    return (-repeat / (2 * np.log(abs(lam[half - 1]))),
            repeat / (2 * np.log(abs(lam[half]))))


# Bulk gap and its direct character.
gamma_levels = np.linalg.eigvalsh(bulk_hamiltonian(np.zeros(3)))
Ev, Ec = gamma_levels[3], gamma_levels[4]
recip = 2 * np.pi / lattice * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
mesh = np.array([[i, j, k] for i in range(10) for j in range(10)
                 for k in range(10)]) / 10
levels = np.array([np.linalg.eigvalsh(bulk_hamiltonian(f @ recip))
                   for f in mesh])
assert levels[:, 3].max() <= Ev + 1e-8
assert levels[:, 4].min() >= Ec - 1e-8

# Multipliers at normal and general transverse wavevector.
E = Ev + 0.5
G0, t0 = layer_hops(np.zeros(3))
lam0 = multipliers(E, G0, t0)
kgen = 0.5 * lateral1 + 3.0 * lateral2
Gk, tk = layer_hops(kgen)
lamk = multipliers(E, Gk, tk)
for lam, kpar in ((lam0, np.zeros(3)), (lamk, kgen)):
    assert np.sum(abs(lam) < 1) == np.sum(abs(lam) > 1) == 4
    assert pair_error(lam) < 1e-6
    for x in lam[(abs(lam) > 0.05) & (abs(lam) < 20)]:
        kcomplex = kpar + axis * (-1j * np.log(x) / repeat)
        ev = np.linalg.eigvals(bulk_hamiltonian(kcomplex))
        assert np.min(abs(ev - E)) < 1e-6
conj_error = set_error(lamk.conj(), lamk)
assert conj_error > 1e-3  # conjugation alone is not a pairing at this k

# Time reversal connects opposite transverse wavevectors.
Gminus, tminus = layer_hops(-kgen)
lam_minus = multipliers(E, Gminus, tminus)
assert set_error(lamk.conj(), lam_minus) < 1e-6

# Complex energy: pairing connects E and conjugate(E), not one set to itself.
eta = 0.1
lam_plus = multipliers(E + 1j * eta, Gk, tk)
lam_conjE = multipliers(E - 1j * eta, Gk, tk)
assert set_error(1 / lam_plus.conj(), lam_conjE) < 1e-6
complex_error = pair_error(lam_plus)
logs = np.sort(np.log(abs(lam_plus)))
rate_error = np.max(abs(logs + logs[::-1]))
assert complex_error > 1e-3 and rate_error > 1e-4

# Random Hermitian layers with overlap, without spatial or time symmetry.
rng = np.random.default_rng(7)


def random_complex():
    return rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))


R, Q = random_complex(), random_complex()
Erand = 0.3
D = R + R.conj().T - Erand * (np.eye(3) + 0.03 * (Q + Q.conj().T))
K = random_complex() - Erand * 0.03 * random_complex()
companion = np.block([[-np.linalg.solve(K, D),
                       -np.linalg.solve(K, K.conj().T)],
                      [np.eye(3), np.zeros((3, 3))]])
random_error = pair_error(np.linalg.eigvals(companion))
assert random_error < 1e-7

# Finite slab: broad-band metal on both end cells.
metal_width = 2.0
H0 = np.block([[onA, G0], [G0.conj().T, onC]])
T = np.block([[np.zeros((4, 4)), t0], [np.zeros((4, 8))]])


def slab_green(N, energy, potential):
    H = block_diag(*[H0 + u * np.eye(8) for u in potential]).astype(complex)
    for n in range(N - 1):
        i = 8 * n
        H[i:i + 8, i + 8:i + 16] = T
        H[i + 8:i + 16, i:i + 8] = T.conj().T
    H[:8, :8] -= 0.5j * metal_width * np.eye(8)
    H[-8:, -8:] -= 0.5j * metal_width * np.eye(8)
    return np.linalg.inv(energy * np.eye(8 * N) - H)


def contact_density(green, face):
    source = green[:, :8] if face == "cation" else green[:, -8:]
    dens = metal_width * np.sum(abs(source)**2, axis=1) / (2 * np.pi)
    dens = dens.reshape(-1, 8)
    return dens if face == "cation" else dens[::-1]


def fitted_length(density, first, last):
    return repeat * (last - first) / np.log(density[first] / density[last])


N = 80
green = slab_green(N, E, np.zeros(N))
dens_c = contact_density(green, "cation")
dens_a = contact_density(green, "anion")
total = -np.diag(green).imag.reshape(N, 8) / np.pi
assert np.allclose(total, dens_c + dens_a[::-1], rtol=1e-7, atol=1e-11)
sum_c, sum_a = dens_c.sum(axis=1), dens_a.sum(axis=1)
slab_c, slab_a = fitted_length(sum_c, 20, 30), fitted_length(sum_a, 20, 30)
bulk_up, bulk_down = lengths(lam0)
assert abs(slab_c / bulk_up - 1) < 1e-3
assert abs(slab_a / bulk_down - 1) < 1e-3

# Right and left null vectors predict the composition of the two tails.
lam_slow = lam0[3]
M = H0 - E * np.eye(8) + lam_slow * T + T.conj().T / lam_slow
left, singular, right = np.linalg.svd(M)
assert singular[-1] < 1e-7
share_up = np.sum(abs(right[-1, :4])**2)
share_down = np.sum(abs(left[:4, -1])**2)
share_c = dens_c[20, :4].sum() / sum_c[20]
share_a = dens_a[20, :4].sum() / sum_a[20]
assert abs(share_up - share_c) < 1e-3
assert abs(share_down - share_a) < 1e-3

# A changed surface potential alters the amplitude, not the bulk slope.
surface_shift = np.zeros(N)
surface_shift[0] = 1.0
changed = contact_density(slab_green(N, E, surface_shift), "cation").sum(1)
changed_length = fitted_length(changed, 20, 30)
assert abs(changed_length / bulk_up - 1) < 1e-3
assert abs(changed[20] / sum_c[20] - 1) > 1e-3

# Spin-orbit coupling on p orbitals; the two inputs are atomic splittings.
split_A, split_C = 0.4, 0.2
L = np.zeros((3, 4, 4), complex)
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    L[i, j + 1, k + 1], L[i, k + 1, j + 1] = -1j, 1j
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                  [[1, 0], [0, -1]]])
LS = sum(np.kron(L[i], pauli[i]) / 2 for i in range(3))
Aso = np.kron(onA, np.eye(2)) + 2 * split_A / 3 * LS
Cso = np.kron(onC, np.eye(2)) + 2 * split_C / 3 * LS
Bso = np.kron(G0 + t0, np.eye(2))
so_levels = np.linalg.eigvalsh(np.block([[Aso, Bso], [Bso.conj().T, Cso]]))
Ev_so, Ec_so = so_levels[7], so_levels[8]
lam_so = multipliers(Ev_so + 0.5, np.kron(G0, np.eye(2)),
                     np.kron(t0, np.eye(2)), Aso, Cso)
assert pair_error(lam_so) < 1e-6
so_up, so_down = lengths(lam_so)

# Depletion field and its effect on apparent decay from an interior source.
doping_cm3, bending, eps_r = 1e17, 0.8, 13.0
width = np.sqrt(2 * eps_r * const.epsilon_0 * bending
                / (const.e * doping_cm3 * 1e6))
field = 2 * bending / width * 1e-9  # V/nm


def two_sided_lengths(F):
    count, middle = 101, 50
    potential = F * repeat * (np.arange(count) - middle)
    g = slab_green(count, Ev + 0.3, potential)
    column = g[:, 8 * middle:8 * middle + 8]
    d = np.sum(abs(column)**2, axis=1).reshape(count, 8).sum(axis=1)
    return (fitted_length(d[middle:], 8, 16),
            fitted_length(d[:middle + 1][::-1], 8, 16))


zero_right, zero_left = two_sided_lengths(0.0)
field_right, field_left = two_sided_lengths(field)
reverse_right, reverse_left = two_sided_lengths(-field)
assert abs(zero_right / zero_left - 1) < 1e-3
assert field_right > field_left and reverse_right < reverse_left

thermal = const.k * 300 / const.e
thermal_lengths = [lengths(multipliers(E + s * thermal, G0, t0))[0]
                   for s in (-1, 1)]

print(f"Lattice constant: {lattice:.3f} nm")
print(f"Repeat along [111]: {repeat:.4f} nm")
print(f"Onsite s,p anion: {Esa:.1f}, {Epa:.1f} eV")
print(f"Onsite s,p cation: {Esc:.1f}, {Epc:.1f} eV")
print(f"Vss, Vxx, Vxy: {Vss:.1f}, {Vxx:.1f}, {Vxy:.1f} eV")
print(f"Vsapc, Vpasc: {Vsapc:.1f}, {Vpasc:.1f} eV")
print(f"Valence edge, gap: {Ev:.4f}, {Ec-Ev:.4f} eV")
print(f"Main energy above valence edge: {E-Ev:.2f} eV")
print(f"Slow inward multiplier, cation face: {lam0[3].real:.6f}")
print(f"Its outside partner: {lam0[4].real:.6f}")
print(f"Imaginary parts: {lam0[3].imag:.1e}, {lam0[4].imag:.1e}")
print(f"Product lam*conj(partner): {(lam0[3]*lam0[4].conj()).real:.8f}")
print(f"Bulk density lengths +z,-z: {bulk_up:.5f}, {bulk_down:.5f} nm")
print(f"Slab length, cation face: {slab_c:.5f} nm")
print(f"Slab length, anion face: {slab_a:.5f} nm")
print(f"Metal width on end-cell orbitals: {metal_width:.1f} eV")
print("Densities below: normal k, one spin, per eV per cell")
print(f"End-cell density cation,anion: {sum_c[0]:.4e}, {sum_a[0]:.4e}")
print(f"Density 20 cells in cation,anion: {sum_c[20]:.4e}, {sum_a[20]:.4e}")
print(f"Tail density ratio anion/cation: {sum_a[20]/sum_c[20]:.4f}")
print(f"Anion share in tails cation,anion: {share_c:.4f}, {share_a:.4f}")
print(f"Surface shift on cation end: {surface_shift[0]:.1f} eV")
print(f"Shifted/original tail density: {changed[20]/sum_c[20]:.4f}")
print(f"Length with shifted surface: {changed_length:.5f} nm")
for offset in (0.2, 0.3, 0.5, 0.7, 0.9, 1.2):
    up, down = lengths(multipliers(Ev + offset, G0, t0))
    print(f"E-Ev={offset:.1f} eV: lengths +z,-z {up:.4f}, {down:.4f} nm")
print(f"General k components: {kgen@lateral1:.1f}, {kgen@lateral2:.1f} 1/nm")
print(f"General-k slow lam: {lamk[3].real:.5f}{lamk[3].imag:+.5f}i")
print(f"General-k partner: {lamk[4].real:.5f}{lamk[4].imag:+.5f}i")
up, down = lengths(lamk)
print(f"General-k lengths +z,-z: {up:.5f}, {down:.5f} nm")
print(f"General-k pairing error: {pair_error(lamk):.1e}")
print(f"Error if only conjugated: {conj_error:.4f}")
print(f"Random overlap-model pairing error: {random_error:.1e}")
print(f"Imaginary energy in failure test: {eta:.2f} eV")
print(f"Complex-E pairing error: {complex_error:.4f}")
print(f"Complex-E log-rate mismatch: {rate_error:.5f} per cell")
print(f"Atomic spin-orbit splittings: {split_A:.1f}, {split_C:.1f} eV")
print(f"Gap with spin-orbit: {Ec_so-Ev_so:.4f} eV")
print(f"Spin-orbit lengths +z,-z: {so_up:.5f}, {so_down:.5f} nm")
print(f"Doping: {doping_cm3:.1e} cm^-3; bending: {bending:.1f} V")
print(f"Relative permittivity: {eps_r:.0f}")
print(f"Depletion width: {width*1e9:.1f} nm")
print(f"Peak depletion field: {field*10:.4f} MV/cm")
print(f"Field shift over main length: {field*bulk_up*1000:.2f} meV")
print("Field test at E-Ev = 0.3 eV at the source")
print(f"Zero-field right,left: {zero_right:.4f}, {zero_left:.4f} nm")
print(f"With field right,left: {field_right:.4f}, {field_left:.4f} nm")
print(f"Reversed right,left: {reverse_right:.4f}, {reverse_left:.4f} nm")
print(f"Thermal energy at 300 K: {thermal*1000:.2f} meV")
print(f"Length at E-kT,E+kT: {thermal_lengths[0]:.4f}, "
      f"{thermal_lengths[1]:.4f} nm")
print("PASS")
```

It prints:

```
Lattice constant: 0.565 nm
Repeat along [111]: 0.3262 nm
Onsite s,p anion: -8.3, 1.0 eV
Onsite s,p cation: -2.7, 3.7 eV
Vss, Vxx, Vxy: -6.4, 1.9, 5.0 eV
Vsapc, Vpasc: 4.5, 5.8 eV
Valence edge, gap: 0.0192, 1.4665 eV
Main energy above valence edge: 0.50 eV
Slow inward multiplier, cation face: 0.754028
Its outside partner: 1.326211
Imaginary parts: 0.0e+00, 0.0e+00
Product lam*conj(partner): 1.00000000
Bulk density lengths +z,-z: 0.57771, 0.57771 nm
Slab length, cation face: 0.57771 nm
Slab length, anion face: 0.57771 nm
Metal width on end-cell orbitals: 2.0 eV
Densities below: normal k, one spin, per eV per cell
End-cell density cation,anion: 4.4501e-01, 6.5266e-01
Density 20 cells in cation,anion: 1.0133e-06, 3.9322e-06
Tail density ratio anion/cation: 3.8806
Anion share in tails cation,anion: 0.4999, 0.7649
Surface shift on cation end: 1.0 eV
Shifted/original tail density: 0.8114
Length with shifted surface: 0.57771 nm
E-Ev=0.2 eV: lengths +z,-z 0.8172, 0.8172 nm
E-Ev=0.3 eV: lengths +z,-z 0.6901, 0.6901 nm
E-Ev=0.5 eV: lengths +z,-z 0.5777, 0.5777 nm
E-Ev=0.7 eV: lengths +z,-z 0.5381, 0.5381 nm
E-Ev=0.9 eV: lengths +z,-z 0.5403, 0.5403 nm
E-Ev=1.2 eV: lengths +z,-z 0.6563, 0.6563 nm
General k components: 0.5, 3.0 1/nm
General-k slow lam: 0.55126+0.07569i
General-k partner: 1.78047+0.24446i
General-k lengths +z,-z: 0.27823, 0.27823 nm
General-k pairing error: 3.4e-12
Error if only conjugated: 0.4783
Random overlap-model pairing error: 1.0e-15
Imaginary energy in failure test: 0.10 eV
Complex-E pairing error: 0.0925
Complex-E log-rate mismatch: 0.00445 per cell
Atomic spin-orbit splittings: 0.4, 0.2 eV
Gap with spin-orbit: 1.3473 eV
Spin-orbit lengths +z,-z: 0.56889, 0.56889 nm
Doping: 1.0e+17 cm^-3; bending: 0.8 V
Relative permittivity: 13
Depletion width: 107.2 nm
Peak depletion field: 0.1492 MV/cm
Field shift over main length: 8.62 meV
Field test at E-Ev = 0.3 eV at the source
Zero-field right,left: 0.6897, 0.6897 nm
With field right,left: 0.7665, 0.6387 nm
Reversed right,left: 0.6408, 0.7691 nm
Thermal energy at 300 K: 25.85 meV
Length at E-kT,E+kT: 0.5868, 0.5697 nm
PASS
```
